# Supercell Contact Couplings of Shallow Donors and Their Inverse-Volume Extrapolation: a numerical check

```python
"""
Contact density of a shallow donor in a periodic cell, effective-mass model.
Result under test: the density n at the nucleus exceeds the isolated value
1/pi only in small cells, where a sphere has n*V = 1 + 9R/10 + 949R^2/2100 + ...;
among these small cells, a straight line in 1/V through two similar sizes
recovers 1/pi only in a narrow window. In large cells its intercept crosses
1/pi again and then converges to it.
Symbols (lengths in effective Bohr radii, energies in effective Hartree):
L cube edge, V cell volume, R radius of the sphere of volume V,
n = |F(0)|^2 for the normalized Gamma-point envelope F.
Model assumption (Wigner-Seitz hole): the electron sees only the potential -1/r
of the core in its own cell. Neutrality of the cells alone does not imply this;
a core lattice in a uniform background gives an approach as 1/V instead.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
import mpmath as mp

N_FREE = 1 / np.pi
GL_X, GL_W = np.polynomial.legendre.leggauss(80)
GL_X, GL_W = (GL_X + 1) / 2, GL_W / 2


def volume(R):
    return 4 * np.pi * R**3 / 3


def radius(L):
    return L * (3 / (4 * np.pi))**(1 / 3)


def sphere_density(R, background=False):
    """Contact density in a sphere with zero slope at R, by power series."""
    b = 1 / (2 * R**3) if background else 0.0

    def series(E):
        d = [1.0]
        for k in range(1, 141):
            s = R * d[k - 1]
            if k >= 2:
                s += E * R**2 * d[k - 2]
            if k >= 4:
                s += b * R**4 * d[k - 4]
            d.append(-2 * s / (k * (k + 1)))
        return np.array(d)

    def edge_slope(E):
        return float(np.dot(np.arange(141), series(E)))

    # constant and hydrogenic trial functions both bound the energy from above
    high = min(-(1.8 if background else 1.5) / R, -0.5)
    E = brentq(edge_slope, high - 1.0, high, xtol=1e-14)
    F = np.polynomial.polynomial.polyval(GL_X, series(E))
    return 1 / (4 * np.pi * R**3 * np.sum(GL_W * GL_X**2 * F**2))


def cube_density(L, top=9):
    """Variational solution in a cube; zero normal slope is natural."""
    h = L / 2
    t, wt = np.polynomial.legendre.leggauss(24)
    u, wu = np.polynomial.legendre.leggauss(16)
    t, wt, u, wu = (t + 1) / 2, wt / 2, (u + 1) / 2, wu / 2
    T, U, W = np.meshgrid(t, u, u, indexing="ij")
    weight = 24 * np.einsum("i,j,k->ijk", wt * t**2, wu, wu).ravel()
    p = np.array([(T * U).ravel(), (T * W).ravel(), T.ravel()])
    r = np.sqrt(np.sum(p**2, axis=0))
    one, zero = np.ones_like(r), np.zeros_like(p)
    s4, g4 = np.sum(p**4, axis=0), 4 * p**3
    s6 = np.prod(p**2, axis=0)
    g6 = 2 * s6 / p
    f, g = [], []
    for s, gs, kmax in ((one, zero, top), (s4, g4, top - 4), (s6, g6, top - 6)):
        for k in range(kmax + 1):
            value = r**k * s
            norm = np.sqrt(np.sum(weight * value**2))
            f.append(value / norm)
            g.append((k * r**(k - 2) * s * p + r**k * gs) / norm)
    f, g = np.array(f), np.array(g)
    S = (f * weight) @ f.T
    H = -(f * weight / r) @ f.T / h
    for axis in range(3):
        H += (g[:, axis] * weight) @ g[:, axis].T / (2 * h**2)
    s, X = np.linalg.eigh(S)
    keep = s > 1e-11
    X = X[:, keep] / np.sqrt(s[keep])
    Hx = X.T @ H @ X
    c = X @ eigh((Hx + Hx.T) / 2)[1][:, 0]
    constant_value = f[0, 0]       # only the constant survives at the nucleus
    return (c[0] * constant_value)**2 / h**3


def lattice_lengths(step, count):
    m = np.arange(-count, count + 1)**2
    return step * np.sqrt(m[:, None, None] + m[None, :, None] + m[None, None, :])


def overlap_density(L):
    """Normalized Gamma sum of frozen hydrogenic envelopes."""
    T = lattice_lengths(L, int(30 / L) + 1)
    e = np.exp(-T)
    return N_FREE * np.sum(e)**2 / np.sum(e * (1 + T + T**2 / 3))


def far_ratio(R):
    """Density error in a large sphere over the law -8 R^3 exp(-2R)."""
    R = mp.mpf(R)

    def series(E):
        c = [mp.mpf(1), mp.mpf(-1)]
        for k in range(2, 301):
            c.append(-2 * (c[k - 1] + E * c[k - 2]) / (k * (k + 1)))
        return c

    def slope(E):
        return mp.fsum(k * a * R**(k - 1) for k, a in enumerate(series(E)) if k)

    e0 = -mp.mpf(1) / 2
    e1 = e0 - 4 * R**2 * mp.exp(-2 * R)
    f0, f1 = slope(e0), slope(e1)
    c = series(e0 - f0 * (e1 - e0) / (f1 - f0))
    integral = mp.mpf(0)
    for m in range(601):
        low, up = max(0, m - 300), min(m, 300)
        d = sum((c[i] * c[m - i] for i in range(low, up + 1)), mp.mpf(0))
        integral += d * R**(m + 3) / (m + 3)
    return float((1 / (4 * integral) - 1) / (-8 * R**3 * mp.exp(-2 * R)))


def line_intercept(V1, n1, V2, n2):
    x1, x2 = 1 / V1, 1 / V2
    return (n2 * x1 - n1 * x2) / (x1 - x2)


def model_extrapolation(L1, A1, L2, A2):
    """Radius a and isolated coupling from two couplings, prefactor unknown."""
    R1, R2 = radius(L1), radius(L2)

    def mismatch(a):
        return sphere_density(R1 / a) / sphere_density(R2 / a) - A1 / A2
    a = brentq(mismatch, 0.6, 2.0, xtol=1e-8)
    return a, A1 * N_FREE / sphere_density(R1 / a)


# small-cell expansion against the numerical solution
R_small = 0.02
nV_small = sphere_density(R_small) * volume(R_small)
series_small = 1 + 0.9 * R_small + 949 / 2100 * R_small**2
assert abs(nV_small - series_small) < 0.3 * R_small**3

# large-cell laws: core of the own cell only, then with uniform background
mp.mp.dps = 80
far12, far40 = far_ratio(12), far_ratio(40)
assert abs(far40 - 1) < 0.15 and abs(far40 - 1) < abs(far12 - 1)
R_big = 12.0
tail = (sphere_density(R_big, True) / N_FREE - 1) * volume(R_big)
tail_law = -22 * np.pi / 3
assert abs(tail / tail_law - 1) < 0.10  # next order in 1/V remains


# sizes where the density, and the tangent intercept, equal the free value
def tangent_intercept(R):
    d = 1e-3 * R
    slope = (sphere_density(R + d) - sphere_density(R - d)) / (2 * d)
    return sphere_density(R) + R * slope / 3


R_cross = brentq(lambda R: sphere_density(R) - N_FREE, 1.0, 2.0)
R_line = brentq(lambda R: tangent_intercept(R) - N_FREE, 0.4, 1.0)
lowest = minimize_scalar(sphere_density, bounds=(1.5, 6.0), method="bounded")
assert lowest.fun < 0.95 * N_FREE
R_tiny = 0.05
tiny_law = 3 / (4 * np.pi) * (0.3 / R_tiny**2 + 949 / 3150 / R_tiny)
assert abs(tangent_intercept(R_tiny) / tiny_law - 1) < 0.01

# frozen overlap: direct lattice sum against the reciprocal sum
L_test = 0.8
G = lattice_lengths(2 * np.pi / L_test, 40)
q = 1 / (1 + G**2)**2
reciprocal = np.sum(q)**2 / np.sum(q**2) / L_test**3
assert abs(overlap_density(L_test) / reciprocal - 1) < 1e-3

# cubic cells, with a basis-size check at the largest one
edges = [0.6, 0.8, 1.0, 1.2, 1.4, 1.8, 2.4, 4.0]
cube = {L: cube_density(L) for L in edges}
basis_change = abs(cube_density(4.0, top=8) / cube[4.0] - 1)
assert basis_change < 0.01
sphere = {L: sphere_density(radius(L)) for L in edges}
overlap = {L: overlap_density(L) for L in edges}
shape_error = max(abs(sphere[L] / cube[L] - 1) for L in edges if L <= 1.8)
assert shape_error < 0.05
assert cube[1.8] > N_FREE > cube[4.0]

# conversion of contact density to coupling, SI against atomic units
g_e = abs(sc.physical_constants["electron g factor"][0])
mu_B = sc.physical_constants["Bohr magneton"][0]
mu_N = sc.physical_constants["nuclear magneton"][0]
bohr = sc.physical_constants["Bohr radius"][0]
hartree_hz = sc.physical_constants["hartree-hertz relationship"][0]
epsilon, mass, enhancement, g_n = 12.0, 0.3, 200.0, 2.0
a_star = epsilon / mass
unit_MHz = 2 / 3 * sc.mu_0 * g_e * mu_B * g_n * mu_N / sc.h / bohr**3 / 1e6
unit_check = (2 * np.pi / 3 * sc.alpha**2 * g_e * g_n
              * sc.m_e / sc.m_p * hartree_hz / 1e6)
assert abs(unit_MHz / unit_check - 1) < 1e-6
to_MHz = unit_MHz * enhancement / a_star**3
A_free = to_MHz * N_FREE

# extrapolation from pairs of cubic cells
pairs = [(0.6, 0.8), (1.0, 1.2), (1.4, 1.8)]
results = []
for L1, L2 in pairs:
    A1, A2 = to_MHz * cube[L1], to_MHz * cube[L2]
    line = line_intercept(L1**3, A1, L2**3, A2)
    a_fit, model = model_extrapolation(L1, A1, L2, A2)
    results.append((L1, L2, line, model, a_fit))
line_errors = [abs(row[2] / A_free - 1) for row in results]
model_errors = [abs(row[3] / A_free - 1) for row in results]
assert results[0][2] > 1.3 * A_free and results[2][2] < 0.9 * A_free
assert line_errors[1] < min(line_errors[0], line_errors[2])
assert max(model_errors) < max(line_errors)
overlap_line = line_intercept(0.6**3, overlap[0.6], 0.8**3, overlap[0.8])
assert overlap_line < 0.15 * N_FREE

print(f"dielectric constant {epsilon:.0f}, effective mass {mass:.1f} m_e")
print(f"Bloch enhancement {enhancement:.0f}, nuclear g factor {g_n:.0f}")
print(f"effective Bohr radius a*: {a_star:.1f} bohr"
      f" = {a_star * bohr * 1e10:.2f} angstrom")
print(f"coupling per unit density: {unit_MHz:.2f} MHz bohr^3")
print(f"isolated envelope density: {N_FREE / a_star**3:.4e} bohr^-3")
print(f"isolated coupling: {A_free:.4f} MHz")
print("Cubic cells; ratios are to the isolated value")
print("L/bohr  L/a*   R/a*   A/MHz    cube    sphere  overlap")
for L in edges:
    print(f"{L * a_star:5.0f} {L:6.1f} {radius(L):7.4f} {to_MHz * cube[L]:8.4f}"
          f" {cube[L] / N_FREE:8.4f} {sphere[L] / N_FREE:8.4f}"
          f" {overlap[L] / N_FREE:8.4f}")
print(f"largest sphere-cube difference, L<=1.8 a*: {100 * shape_error:.2f} %")
print(f"basis change of density at L=4 a*: {100 * basis_change:.4f} %")
print("Extrapolated coupling from pairs of cubic cells")
print("L1/bohr L2/bohr line/MHz ratio  model/MHz ratio  fitted a/bohr")
for L1, L2, line, model, a_fit in results:
    print(f"{L1 * a_star:5.0f} {L2 * a_star:7.0f} {line:9.4f}"
          f" {line / A_free:7.3f} {model:9.4f} {model / A_free:7.3f}"
          f" {a_fit * a_star:9.2f}")
print(f"line from frozen overlap, 24 and 32 bohr, ratio:"
      f" {overlap_line / N_FREE:.4f}")
print("Sphere model, characteristic sizes")
to_edge = 1 / radius(1.0)
print(f"density equals isolated value: R={R_cross:.4f} a*,"
      f" L={R_cross * to_edge:.4f} a*")
print(f"tangent intercept first correct: R={R_line:.4f} a*,"
      f" L={R_line * to_edge:.4f} a*")
print(f"lowest density: ratio {lowest.fun / N_FREE:.4f} at R={lowest.x:.3f} a*,"
      f" L={lowest.x * to_edge:.3f} a*")
print(f"n*V at R=0.02 a*: numerical {nV_small:.8f}, series {series_small:.8f}")
print(f"tangent intercept at R=0.05 a*: {tangent_intercept(R_tiny):.3f},"
      f" law {tiny_law:.3f} a*^-3")
print(f"error / (-8R^3 exp(-2R)): {far12:.4f} at R=12, {far40:.4f} at R=40 a*")
print(f"background tail V(n/n0-1): {tail:.3f} at R=12 a*,"
      f" law {tail_law:.3f} a*^3")
print("success")
```

Running it gives:

```
dielectric constant 12, effective mass 0.3 m_e
Bloch enhancement 200, nuclear g factor 2
effective Bohr radius a*: 40.0 bohr = 21.17 angstrom
coupling per unit density: 1600.47 MHz bohr^3
isolated envelope density: 4.9736e-06 bohr^-3
isolated coupling: 1.5920 MHz
Cubic cells; ratios are to the isolated value
L/bohr  L/a*   R/a*   A/MHz    cube    sphere  overlap
   24    0.6  0.3722  33.0000  20.7283  20.4684  14.5841
   32    0.8  0.4963  15.7109   9.8685   9.7067   6.1885
   40    1.0  0.6204   9.0907   5.7102   5.5956   3.2069
   48    1.2  0.7444   5.9542   3.7400   3.6519   1.8960
   56    1.4  0.8685   4.2501   2.6696   2.5979   1.2354
   72    1.8  1.1166   2.5808   1.6211   1.5680   0.6551
   96    2.4  1.4888   1.6144   1.0141   0.9740   0.3879
  160    4.0  2.4814   1.0545   0.6624   0.6351   0.4107
largest sphere-cube difference, L<=1.8 a*: 3.27 %
basis change of density at L=4 a*: 0.0713 %
Extrapolated coupling from pairs of cubic cells
L1/bohr L2/bohr line/MHz ratio  model/MHz ratio  fitted a/bohr
   24      32    3.0945   1.944    1.7519   1.100     38.76
   40      48    1.6457   1.034    1.7336   1.089     38.93
   56      72    1.0974   0.689    1.7128   1.076     39.15
line from frozen overlap, 24 and 32 bohr, ratio: 0.0620
Sphere model, characteristic sizes
density equals isolated value: R=1.4618 a*, L=2.3564 a*
tangent intercept first correct: R=0.6737 a*, L=1.0860 a*
lowest density: ratio 0.6332 at R=2.589 a*, L=4.173 a*
n*V at R=0.02 a*: numerical 1.01818211, series 1.01818076
tangent intercept at R=0.05 a*: 30.121, law 30.086 a*^-3
error / (-8R^3 exp(-2R)): 1.1744 at R=12, 1.0767 at R=40 a*
background tail V(n/n0-1): -23.213 at R=12 a*, law -23.038 a*^3
success
```
